# Nucleation delay from random site activation in atomic layer deposition: verification in Python

```python
# Nucleation delay in atomic layer deposition.
# Result under test: if each uncovered site activates with probability p per
# cycle, and only sites active before a cycle gain thickness g in that cycle,
# the late-time mean thickness is g*(N - 1/p), so the delay is 1/p cycles.
# N: completed cycles; q = 1 - p; delay: intercept of the late-time line on
# the cycle axis. Thickness is in nm.
import math
import numpy as np

growth = 0.10          # nm per cycle on active area
p_example = 0.04       # activation probability per cycle


def propagate_distribution(p, cycles):
    """Evolve the probabilities of 'inactive' and 'active with k layers'."""
    inactive = 1.0
    active = np.zeros(cycles + 1)
    layers = np.arange(cycles + 1)
    coverage, thickness = [0.0], [0.0]
    for _ in range(cycles):
        grown = np.zeros_like(active)
        grown[1:] = active[:-1]          # active sites gain one layer
        grown[0] = p * inactive          # newly activated, no layer yet
        inactive *= 1.0 - p
        active = grown
        coverage.append(active.sum())
        thickness.append(growth * (layers @ active))
    mean_layers = layers @ active        # inactive sites have zero layers
    variance = ((layers - mean_layers) ** 2) @ active
    variance += inactive * mean_layers ** 2
    return (np.array(coverage), np.array(thickness),
            growth * math.sqrt(variance))


def secant_intercept(thickness, n):
    """Cycle-axis intercept of the line through points n and n + 1."""
    return n - thickness[n] / (thickness[n + 1] - thickness[n])


def simulate_sites(p_sites, rng, deposit=0.0, spreading=False, cycles=1000):
    """Random simulation; returns fitted delay and its standard error for
    independent sites, both in cycles."""
    count = len(p_sites)
    active = np.zeros(count, dtype=bool)
    local = np.zeros(count)
    mean = [0.0]
    for _ in range(cycles):
        local += growth * active
        new = (rng.random(count) < p_sites) & ~active
        if deposit:
            local += deposit * new
        if spreading:
            new = new | np.roll(active, 1) | np.roll(active, -1)
        active = active | new
        mean.append(local.mean())
    late = np.arange(cycles - 100, cycles + 1)
    slope, offset = np.polyfit(late, np.array(mean)[late], 1)
    return -offset / slope, local.std() / growth / math.sqrt(count)


# Distribution road: delay and late-time spread for several probabilities
print("Delay from propagated distribution and from 1/p (cycles):")
for p in (p_example, 0.3, 1.0):
    cov, thick, spread = propagate_distribution(p, 1500)
    delay = secant_intercept(thick, 1499)
    assert abs(delay - 1.0 / p) < 1e-6
    assert abs(spread - growth * math.sqrt(1.0 - p) / p) < 1e-6
    print(f"  p = {p:.2f}: {delay:.4f}, {1.0 / p:.4f}")
    if p == p_example:
        coverage, thickness, spread_example = cov, thick, spread
        delay_example = delay

# Closed forms at every finite cycle number
p, q = p_example, 1.0 - p_example
n_all = np.arange(len(thickness))
assert np.allclose(coverage, 1.0 - q ** n_all, atol=1e-11, rtol=0)
closed = growth * (n_all - (1.0 - q ** n_all) / p)
assert np.allclose(thickness, closed, atol=1e-9, rtol=0)
for n in range(1, 400):
    predicted = 1.0 / p - n * q ** n / (1.0 - q ** n)
    assert abs(secant_intercept(thickness, n) - predicted) < 1e-6

print(f"Example: p = {p:.2f} per cycle, g = {growth:.2f} nm per cycle")
print("N (cycles), coverage, thickness (nm), asymptote (nm), "
      "apparent delay (cycles):")
for n in (10, 25, 50, 100, 200):
    line = growth * (n - delay_example)
    print(f"  {n:3d}, {coverage[n]:.4f}, {thickness[n]:.4f}, {line:.4f}, "
          f"{secant_intercept(thickness, n):.3f}")

# Approach to the linear regime
margin = 0.01
excess = thickness - growth * (n_all - delay_example)
first_linear = int(np.argmax(excess < margin))
assert first_linear == math.ceil(math.log(margin * p / growth) / math.log(q))
print(f"First cycle within {margin:.2f} nm of asymptote: {first_linear}")
print(f"Late-time standard deviation of local thickness: "
      f"{spread_example:.3f} nm")

# Simulation road: basic case and the three changed conditions
rng = np.random.default_rng(12345)
site_count = 100000
uniform = np.full(site_count, p)
p_low, p_high = 0.02, 0.06
mixed = np.where(np.arange(site_count) % 2 == 0, p_low, p_high)

basic, basic_err = simulate_sites(uniform, rng)
assert abs(basic - 1.0 / p) < 5 * basic_err

with_deposit, deposit_err = simulate_sites(uniform, rng, deposit=growth)
deposit_theory = 1.0 / p - 1.0
assert abs(with_deposit - deposit_theory) < 5 * deposit_err

two_kinds, mixed_err = simulate_sites(mixed, rng)
mixed_theory = 0.5 * (1.0 / p_low + 1.0 / p_high)
assert abs(two_kinds - mixed_theory) < 5 * mixed_err
assert two_kinds > 1.0 / mixed.mean() + 5 * mixed_err

# Neighbouring sites are correlated here; 0.2 cycles covers sampling noise
spreading_delay, _ = simulate_sites(uniform, rng, spreading=True)
spreading_theory = sum(q ** (m * m) for m in range(200))
assert abs(spreading_delay - spreading_theory) < 0.2

print(f"Simulation with {site_count} sites; delay simulated, "
      "formula (cycles):")
print(f"  basic model: {basic:.2f}, {1.0 / p:.2f}")
print(f"  standard error of basic simulation: {basic_err:.2f} cycles")
print(f"  full growth step on activation: {with_deposit:.2f}, "
      f"{deposit_theory:.2f}")
print(f"  half p = {p_low:.2f}, half p = {p_high:.2f}: {two_kinds:.2f}, "
      f"{mixed_theory:.2f}")
print(f"  sideways spreading on a line: {spreading_delay:.2f}, "
      f"{spreading_theory:.2f}")
print("success")
```

Printed output:

```
Delay from propagated distribution and from 1/p (cycles):
  p = 0.04: 25.0000, 25.0000
  p = 0.30: 3.3333, 3.3333
  p = 1.00: 1.0000, 1.0000
Example: p = 0.04 per cycle, g = 0.10 nm per cycle
N (cycles), coverage, thickness (nm), asymptote (nm), apparent delay (cycles):
   10, 0.3352, 0.1621, -1.5000, 5.164
   25, 0.6396, 0.9010, -0.0000, 10.913
   50, 0.8701, 2.8247, 2.5000, 17.536
  100, 0.9831, 7.5422, 7.5000, 23.284
  200, 0.9997, 17.5007, 17.5000, 24.943
First cycle within 0.01 nm of asymptote: 136
Late-time standard deviation of local thickness: 2.449 nm
Simulation with 100000 sites; delay simulated, formula (cycles):
  basic model: 25.07, 25.00
  standard error of basic simulation: 0.08 cycles
  full growth step on activation: 24.06, 24.00
  half p = 0.02, half p = 0.06: 33.41, 33.33
  sideways spreading on a line: 4.89, 4.89
success
```
